# Dielectric constant from dipole fluctuations under conducting and vacuum Ewald boundaries: test program

```python
"""
Result under test: for rigid dipoles in a periodic cubic cell,
    g = <M^2> / (3 eps0 V kB T) = (eps-1)(2 eps_out+1)/(2 eps_out+eps).
M: total cell dipole (zero mean without field), V: cell volume,
eps: static dielectric constant, eps_out: constant of the medium around
the large sphere of periodic copies. Conducting surroundings: eps = 1+g.
Vacuum surroundings: g = 3(eps-1)/(eps+2).
Reduced units in the lattice tests: dipole = 1, 4 pi eps0 = 1, spacing = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

rng = np.random.default_rng(20)
IDENTITY = np.eye(3)


def eps_from_strength(g, eps_out):
    """Dielectric constant from fluctuation strength g."""
    return 1 + 1 / (1 / g - 1 / (2 * eps_out + 1))


def integer_grid(n):
    axis = np.arange(-n, n + 1)
    return np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T


def ewald_tensor(separation, box, alpha_box=6.0):
    """Tin-foil field tensor K: field at i = K(r_i-r_j) dipole_j."""
    sep = separation - box * np.round(separation / box)
    alpha = alpha_box / box
    vec = sep[:, None, :] + box * integer_grid(1)[None]
    dist = np.linalg.norm(vec, axis=2)
    present = dist > 1e-10
    d = np.where(present, dist, 1.0)
    gauss = 2 * alpha / np.sqrt(np.pi) * np.exp(-(alpha * d) ** 2)
    b = (erfc(alpha * d) / d**3 + gauss / d**2) * present
    c = (3 * erfc(alpha * d) / d**5
         + gauss * (2 * alpha**2 + 3 / d**2) / d**2) * present
    tensor = np.einsum('pn,pni,pnj->pij', c, vec, vec)
    tensor -= b.sum(axis=1)[:, None, None] * IDENTITY
    modes = integer_grid(10)
    modes = modes[(modes**2).sum(axis=1) > 0]
    k = 2 * np.pi * modes / box
    k2 = (k**2).sum(axis=1)
    weight = 4 * np.pi / box**3 * np.exp(-k2 / (4 * alpha**2)) / k2
    kk = (k[:, :, None] * k[:, None, :]).reshape(-1, 9)
    tensor -= ((np.cos(sep @ k.T) * weight) @ kk).reshape(-1, 3, 3)
    # remove the field of each dipole's own screening cloud
    own = (~present).any(axis=1)
    tensor[own] += 4 * alpha**3 / (3 * np.sqrt(np.pi)) * IDENTITY
    return tensor


# ---- Surface energy: Ewald sum against direct sum over a sphere of cells
n_test = 5
positions = rng.random((n_test, 3))
dipoles = rng.normal(size=(n_test, 3)) + np.array([0.0, 0.0, 1.0])
dipoles /= np.linalg.norm(dipoles, axis=1)[:, None]
pair_sep = (positions[:, None] - positions[None]).reshape(-1, 3)


def pair_energy(tensors):
    t = tensors.reshape(n_test, n_test, 3, 3)
    return -0.5 * np.einsum('ia,ijab,jb->', dipoles, t, dipoles)


energy_ewald = pair_energy(ewald_tensor(pair_sep, 1.0))
energy_other_split = pair_energy(ewald_tensor(pair_sep, 1.0, 5.0))
assert abs(energy_ewald - energy_other_split) < 1e-6 * (1 + abs(energy_ewald))
cells = integer_grid(25)
cells = cells[(cells**2).sum(axis=1) <= 25**2]
direct = []
for s in pair_sep:
    v = s + cells
    r2 = (v**2).sum(axis=1)
    v, r2 = v[r2 > 1e-20], r2[r2 > 1e-20]
    direct.append(3 * (v / r2[:, None]**2.5).T @ v
                  - IDENTITY * (r2**-1.5).sum())
energy_direct = pair_energy(np.array(direct))
cell_dipole2 = (dipoles.sum(axis=0)**2).sum()
surface_formula = 2 * np.pi * cell_dipole2 / 3
surface_direct = energy_direct - energy_ewald
# tolerance: finite radius of the directly summed sphere
assert abs(surface_direct - surface_formula) < 5e-3 * surface_formula

# ---- Polarized sphere in a dielectric: solve the boundary conditions
e_in, b_out, e_far, pol, e0s, eo, a, g_s, eps_s = sp.symbols(
    'e_in b_out e_far pol e0s eo a g_s eps_s', positive=True)
sphere = sp.solve([
    -e_in * a - (-e_far * a + b_out / a**2),
    e0s * e_in + pol - eo * e0s * (e_far + 2 * b_out / a**3)],
    [e_in, b_out], dict=True)[0]
inside = sphere[e_in]
cavity = inside.subs(pol, 0)
depolarization = sp.simplify(inside - cavity)
assert sp.simplify(cavity - 3 * eo * e_far / (2 * eo + 1)) == 0
assert sp.simplify(depolarization + pol / (e0s * (2 * eo + 1))) == 0
response = e0s * g_s * cavity
balance = response - e0s * (eps_s - 1) * inside.subs(pol, response)
g_solution = sp.solve(sp.numer(sp.together(balance)), g_s)[0]
g_formula = (eps_s - 1) * (2 * eo + 1) / (2 * eo + eps_s)
assert sp.simplify(g_solution - g_formula) == 0

# ---- Interacting rigid rotors on a cubic lattice, exact heat-bath moves
side = 4
n_rot = side**3
coupling = 0.5          # dipole^2/(4 pi eps0 spacing^3 kB T)
sites = np.array(np.unravel_index(np.arange(n_rot), (side,) * 3)).T
table = ewald_tensor(sites.astype(float), float(side))
difference = (sites[:, None] - sites[None]) % side
lookup = np.ravel_multi_index(np.moveaxis(difference, 2, 0), (side,) * 3)
replicas = 1000


def sample_rotors(eps_out, drive, warmup=20, sweeps=55):
    """Samples of M; drive = dipole*cavity field/(kB T), along z."""
    kernel = table[lookup].copy()
    kernel -= 4 * np.pi / (n_rot * (2 * eps_out + 1)) * IDENTITY
    # a fixed-length rotor feels no torque from its own cubic image array
    kernel[np.arange(n_rot), np.arange(n_rot)] = 0
    kernel = coupling * kernel.transpose(0, 2, 1, 3).reshape(3 * n_rot, -1)
    m = rng.normal(size=(n_rot, 3, replicas))
    m /= np.linalg.norm(m, axis=1)[:, None]
    m = m.reshape(3 * n_rot, replicas)
    record = []
    for sweep in range(warmup + sweeps):
        for i in range(n_rot):
            rows = slice(3 * i, 3 * i + 3)
            local = kernel[rows] @ m
            local[2] += drive
            size = np.sqrt((local**2).sum(axis=0)) + 1e-9
            axis = local / size
            u = rng.random(replicas)
            cosine = 1 + np.log(u + (1 - u) * np.exp(-2 * size)) / size
            cosine = np.clip(cosine, -1, 1)
            side_vec = rng.normal(size=(3, replicas))
            side_vec -= axis * (axis * side_vec).sum(axis=0)
            side_vec /= np.sqrt((side_vec**2).sum(axis=0))
            m[rows] = cosine * axis + np.sqrt(1 - cosine**2) * side_vec
        if sweep >= warmup:
            record.append(m.reshape(n_rot, 3, replicas).sum(axis=0))
    return np.array(record)


def strength_and_error(samples):
    per_replica = (samples**2).sum(axis=1).mean(axis=0)
    per_replica = per_replica * 4 * np.pi * coupling / (3 * n_rot)
    return per_replica.mean(), per_replica.std() / np.sqrt(replicas)


g_tin, g_tin_err = strength_and_error(sample_rotors(np.inf, 0.0))
g_vac, g_vac_err = strength_and_error(sample_rotors(1.0, 0.0))
g_mid, g_mid_err = strength_and_error(sample_rotors(4.0, 0.0))
eps_tin = eps_from_strength(g_tin, np.inf)
eps_vac = eps_from_strength(g_vac, 1.0)
eps_mid = eps_from_strength(g_mid, 4.0)
drive_tin, drive_vac = 0.2, 0.3
p_tin = sample_rotors(np.inf, drive_tin)[:, 2].mean() / n_rot
p_vac = sample_rotors(1.0, drive_vac)[:, 2].mean() / n_rot
eps_tin_field = 1 + 4 * np.pi * p_tin / (drive_tin / coupling)
maxwell_vac = drive_vac / coupling - 4 * np.pi * p_vac / 3
eps_vac_field = 1 + 4 * np.pi * p_vac / maxwell_vac
# tolerance: sampling noise, slight saturation at the finite drives used,
# and corrections of order 1/(number of rotors)
for estimate in (eps_vac, eps_mid, eps_tin_field, eps_vac_field):
    assert abs(estimate / eps_tin - 1) < 0.06
assert abs((1 + g_vac) / eps_tin - 1) > 0.2   # wrong formula must fail

# ---- Worked example: rigid polar solvent model
debye = 1e-21 / const.c
kB, eps0 = const.k, const.epsilon_0
temperature, n_mol, box_nm = 300.0, 512, 4.0
mu_D, m_rms_D = 5.0, 140.0
volume = (box_nm * 1e-9)**3
density = n_mol / volume
kT = kB * temperature
g_ex = (m_rms_D * debye)**2 / (3 * eps0 * volume * kT)
eps_ex = eps_from_strength(g_ex, np.inf)
g_ex_vac = 3 * (eps_ex - 1) / (eps_ex + 2)
m_rms_vac_D = np.sqrt(g_ex_vac * 3 * eps0 * volume * kT) / debye
assert abs(eps_from_strength(g_ex_vac, 1.0) - eps_ex) < 1e-8 * eps_ex
surface_J = (m_rms_D * debye)**2 / (6 * eps0 * volume)


def ideal_strength(mu, temp):
    return density * (mu * debye)**2 / (3 * eps0 * kB * temp)


finite_G = g_ex / ideal_strength(mu_D, temperature)
g_K = ((eps_ex - 1) * (2 * eps_ex + 1) / (3 * eps_ex)
       / ideal_strength(mu_D, temperature))


def kirkwood_eps(mu, temp):
    target = g_K * ideal_strength(mu, temp)
    return brentq(lambda e: (e - 1) * (2 * e + 1) / (3 * e) - target, 1, 1e4)


# sampling-error law, tested on Gaussian total dipoles
trial = (rng.normal(size=(3000, 200, 3))**2).sum(axis=2).mean(axis=1)
assert abs(trial.std() / trial.mean() / np.sqrt(2 / (3 * 200)) - 1) < 0.08
snapshots = 10000
relative_error = np.sqrt(2 / (3 * snapshots))
step = 1e-5
slope_numeric = (eps_from_strength(g_ex_vac + step, 1.0)
                 - eps_from_strength(g_ex_vac - step, 1.0)) / (2 * step)
slope_vac = (eps_ex + 2)**2 / 9
assert abs(slope_numeric / slope_vac - 1) < 1e-4
error_tin = g_ex * relative_error
error_vac = slope_vac * g_ex_vac * relative_error

# neglected effects
lorentz = ewald_tensor(np.zeros((1, 3)), 1.0)[0]
assert np.allclose(lorentz, 4 * np.pi / 3 * IDENTITY, atol=1e-7)
polarizability_nm3 = 0.008
filling = density * 1e-27 * polarizability_nm3
eps_inf = 1 + 4 * np.pi * filling / (1 - lorentz[0, 0] * filling)
bare_D, hot_K, libration_cm = 4.0, 373.0, 100.0
eps_bare = kirkwood_eps(bare_D, temperature)
eps_hot = kirkwood_eps(mu_D, hot_K)
quantum_x = const.h * const.c * libration_cm * 100 / kT
levels = np.arange(400)
population = np.exp(-quantum_x * levels)
variance_ratio = quantum_x * ((levels + 0.5) * population).sum() \
    / population.sum()
assert abs(variance_ratio - (1 + quantum_x**2 / 12)) < 1e-3
full_alignment = density * mu_D * debye
field_tenth = 0.1 * full_alignment / (eps0 * (eps_ex - 1))

print("SURFACE TERM, energies in dipole^2/(4 pi eps0 L^3)")
print(f"Ewald tin-foil energy: {energy_ewald:.5f}")
print(f"direct spherical-sum energy: {energy_direct:.5f}")
print(f"difference, direct minus Ewald: {surface_direct:.5f}")
print(f"surface formula M^2/(6 eps0 V): {surface_formula:.5f}")
print("ROTOR CRYSTAL, dimensionless")
print(f"rotors: {n_rot}; replicas: {replicas}; coupling: {coupling:.2f}")
print(f"g conducting: {g_tin:.3f} +/- {g_tin_err:.3f}")
print(f"g vacuum: {g_vac:.3f} +/- {g_vac_err:.3f}")
print(f"g for eps_out=4: {g_mid:.3f} +/- {g_mid_err:.3f}")
print(f"eps, conducting fluctuations: {eps_tin:.2f}")
print(f"eps, conducting applied field: {eps_tin_field:.2f}")
print(f"eps, vacuum fluctuations: {eps_vac:.2f}")
print(f"eps, vacuum applied field: {eps_vac_field:.2f}")
print(f"eps, eps_out=4 fluctuations: {eps_mid:.2f}")
print(f"wrong use of 1+g on vacuum data: {1 + g_vac:.2f}")
print("SOLVENT MODEL")
print(f"temperature: {temperature:.0f} K; molecules: {n_mol}")
print(f"box edge: {box_nm:.1f} nm; volume: {volume * 1e27:.1f} nm^3")
print(f"number density: {density * 1e-27:.2f} nm^-3")
print(f"molecular dipole: {mu_D:.1f} D")
print(f"rms cell dipole, conducting: {m_rms_D:.1f} D")
print(f"g conducting: {g_ex:.2f}; dielectric constant: {eps_ex:.2f}")
print(f"g vacuum: {g_ex_vac:.3f}")
print(f"rms cell dipole, vacuum: {m_rms_vac_D:.1f} D")
print(f"wrong use of 1+g on vacuum data: {1 + g_ex_vac:.2f}")
print(f"surface energy at {m_rms_D:.0f} D: {surface_J / const.e:.3f} eV")
print(f"same surface energy over kB T: {surface_J / kT:.2f}")
print(f"<M^2>/(N mu^2), conducting: {finite_G:.3f}")
print(f"Kirkwood factor g_K: {g_K:.3f}")
print(f"independent snapshots: {snapshots}")
print(f"relative standard error of <M^2>: {100 * relative_error:.2f} %")
print(f"vacuum slope d eps/d g: {slope_vac:.1f}")
print(f"standard error of eps, conducting: {error_tin:.2f}")
print(f"standard error of eps, vacuum: {error_vac:.2f}")
print("NEGLECTED EFFECTS, rough inputs")
print(f"polarizability volume: {polarizability_nm3:.3f} nm^3")
print(f"electronic dielectric constant: {eps_inf:.2f}")
print(f"eps with bare dipole {bare_D:.1f} D, same g_K: {eps_bare:.1f}")
print(f"eps at {hot_K:.0f} K, same density and g_K: {eps_hot:.1f}")
print(f"libration wavenumber: {libration_cm:.0f} cm^-1")
print(f"libration quantum over kB T: {quantum_x:.3f}")
print(f"quantum excess of variance: {100 * (variance_ratio - 1):.2f} %")
print(f"full-alignment polarization: {full_alignment * 100:.2f} uC/cm2")
print(f"field for one tenth of it, linear law: {field_tenth / 1e8:.3f} MV/cm")
print("every check passed")
```

Printed output:

```
SURFACE TERM, energies in dipole^2/(4 pi eps0 L^3)
Ewald tin-foil energy: -137.36908
direct spherical-sum energy: -133.17249
difference, direct minus Ewald: 4.19659
surface formula M^2/(6 eps0 V): 4.19660
ROTOR CRYSTAL, dimensionless
rotors: 64; replicas: 1000; coupling: 0.50
g conducting: 3.273 +/- 0.013
g vacuum: 1.583 +/- 0.006
g for eps_out=4: 2.407 +/- 0.009
eps, conducting fluctuations: 4.27
eps, conducting applied field: 4.24
eps, vacuum fluctuations: 4.35
eps, vacuum applied field: 4.30
eps, eps_out=4 fluctuations: 4.29
wrong use of 1+g on vacuum data: 2.58
SOLVENT MODEL
temperature: 300 K; molecules: 512
box edge: 4.0 nm; volume: 64.0 nm^3
number density: 8.00 nm^-3
molecular dipole: 5.0 D
rms cell dipole, conducting: 140.0 D
g conducting: 30.97; dielectric constant: 31.97
g vacuum: 2.735
rms cell dipole, vacuum: 41.6 D
wrong use of 1+g on vacuum data: 3.74
surface energy at 140 D: 0.400 eV
same surface energy over kB T: 15.49
<M^2>/(N mu^2), conducting: 1.531
Kirkwood factor g_K: 1.037
independent snapshots: 10000
relative standard error of <M^2>: 0.82 %
vacuum slope d eps/d g: 128.2
standard error of eps, conducting: 0.25
standard error of eps, vacuum: 2.86
NEGLECTED EFFECTS, rough inputs
polarizability volume: 0.008 nm^3
electronic dielectric constant: 2.10
eps with bare dipole 4.0 D, same g_K: 20.7
eps at 373 K, same density and g_K: 25.8
libration wavenumber: 100 cm^-1
libration quantum over kB T: 0.480
quantum excess of variance: 1.91 %
full-alignment polarization: 13.34 uC/cm2
field for one tenth of it, linear law: 0.487 MV/cm
every check passed
```
